# Dilatational inclusions: the Crum and Bitter-Crum theorems

**Student:** A misfitting inclusion strains its surroundings. A needle and a sphere of equal volume strain them differently, so their energies should differ.

**Lecturer:** Let us fix the premises and calculate. The medium is infinite, linear elastic, homogeneous and isotropic, with Young's modulus $Y>0$ and Poisson ratio $-1<\nu<1/2$. The inclusion has the same moduli as the matrix and stays bonded to it. It fills a bounded region $\Omega$ of volume $V$ with a smooth surface; a sharp edge is the limit of a rounded one. Cut free, it would undergo the small strain $\varepsilon\,\delta_{ij}$, so $\varepsilon$ is a *linear* misfit. No external forces act, and the displacement $u_i$ vanishes at infinity.

Let $\chi=1$ in $\Omega$ and $0$ outside. Commas denote derivatives, repeated indices are summed, and tension is positive. The total strain is $e_{ij}=(u_{i,j}+u_{j,i})/2$, and the elastic strain is $e_{ij}-\varepsilon\chi\delta_{ij}$. Hooke's law gives

$$\sigma_{ij}=\lambda\,\theta\,\delta_{ij}+2\mu\,e_{ij}-B\varepsilon\chi\,\delta_{ij},\qquad \theta=u_{k,k},$$

with

$$\lambda=\frac{Y\nu}{(1+\nu)(1-2\nu)},\quad \mu=\frac{Y}{2(1+\nu)},\quad B=2\mu+3\lambda=\frac{Y}{1-2\nu}.$$

## The dilatation

**Student:** Then we need $u_i$, and that depends on the shape.

**Lecturer:** It does, but its divergence can be found for all shapes at once. Equilibrium, $\sigma_{ij,j}=0$, reads

$$(\lambda+\mu)\,\theta_{,i}+\mu\nabla^2u_i=B\varepsilon\,\chi_{,i}.$$

We read this in the sense of distributions, so that it includes continuity of traction across the surface of $\Omega$. Try $u_i=\phi_{,i}$. Then $\theta=\nabla^2\phi$ and $\nabla^2u_i=\theta_{,i}$, so the equation becomes

$$(\lambda+2\mu)\,(\nabla^2\phi)_{,i}=B\varepsilon\,\chi_{,i}.$$

It is satisfied if

$$\nabla^2\phi=A\chi,\qquad A=\frac{B\varepsilon}{\lambda+2\mu}.$$

Since $\lambda+2\mu=Y(1-\nu)/[(1+\nu)(1-2\nu)]$, we have $A=\varepsilon(1+\nu)/(1-\nu)$. A solution of this Poisson equation is

$$\phi(\mathbf x)=-\frac{A}{4\pi}\int_\Omega\frac{d^3x'}{|\mathbf x-\mathbf x'|}.$$

At large distance $r$ this potential falls as $1/r$, so $u_i$ falls as $1/r^2$ and vanishes at infinity as required.

**Student:** You guessed a gradient. Another solution might not be one.

**Lecturer:** Let $w_i$ be the difference of two solutions. It obeys the equilibrium equation with zero right-hand side. The divergence of that equation gives $\nabla^2 w_{k,k}=0$. Its Laplacian then gives $\nabla^2\nabla^2w_i=0$. By Liouville's theorem for biharmonic functions, a function that is biharmonic in all space and tends to zero at infinity is zero. Hence $w_i=0$, and the guess is the solution. This proves Crum's result for the dilatation:

$$\boxed{\theta=\frac{1+\nu}{1-\nu}\,\varepsilon\ \text{ inside},\qquad \theta=0\ \text{ outside}.}$$

The shape enters $\phi$, but not the value of $\nabla^2\phi$ at a point inside or outside.

## The energy

**Student:** Energy contains shear as well as dilatation. Knowing $\theta$ cannot be enough.

**Lecturer:** Start from the full elastic energy:

$$U=\frac12\int\sigma_{ij}\,(e_{ij}-\varepsilon\chi\delta_{ij})\,d^3x.$$

Since $\sigma_{ij}$ is symmetric and $\sigma_{ij,j}=0$, we have $\sigma_{ij}e_{ij}=(\sigma_{ij}u_i)_{,j}$ on each side of the surface of $\Omega$. Apply the divergence theorem on both sides. The two contributions from that surface cancel, because displacement and traction are continuous there. On a distant sphere the stress falls as $r^{-3}$, the displacement as $r^{-2}$, and the area grows as $r^2$, so that contribution vanishes too. What remains is

$$U=-\frac{\varepsilon}{2}\int_\Omega\sigma_{kk}\,d^3x.$$

The shear energy is included, yet the integral needs just the trace of the stress. Taking the trace of Hooke's law,

$$\sigma_{kk}=B(\theta-3\varepsilon\chi).$$

Outside, this is zero. Inside,

$$\sigma_{kk}=\frac{Y\varepsilon}{1-2\nu}\left(\frac{1+\nu}{1-\nu}-3\right)=\frac{Y\varepsilon}{1-2\nu}\cdot\frac{-2(1-2\nu)}{1-\nu}=-\frac{2Y\varepsilon}{1-\nu}.$$

Therefore

$$\boxed{U=\frac{Y\varepsilon^2V}{1-\nu}.}$$

The needle and the sphere distribute their strain differently, but their total energies agree.

## Two inclusions

**Student:** Put a second inclusion beside the first. It sits in a stressed matrix, so surely the two interact.

**Lecturer:** Let the misfits be $\varepsilon_1,\varepsilon_2$ and the regions $\Omega_1,\Omega_2$. The equations are linear, so the stresses add: $\sigma_{ij}=\sigma^{(1)}_{ij}+\sigma^{(2)}_{ij}$. The same integration by parts leaves the cross energy

$$U_{12}=-\frac{\varepsilon_1}{2}\int_{\Omega_1}\sigma^{(2)}_{kk}\,d^3x-\frac{\varepsilon_2}{2}\int_{\Omega_2}\sigma^{(1)}_{kk}\,d^3x.$$

If the regions do not overlap, each integral covers points outside the source of its stress. There the trace is zero, so $U_{12}=0$. The matrix around an inclusion is sheared, but a dilatational misfit does no work against a stress without a trace. This holds at any separation, including contact, and for misfits of either sign.

## A free crystal with many inclusions

**Student:** Then a volume fraction $z$ of inclusions with equal misfit should store $Y\varepsilon^2z/(1-\nu)$ per volume.

**Lecturer:** That sum belongs to the infinite matrix with a finite number of inclusions. A free crystal can also expand as a whole. Model its bulk by a periodic arrangement with zero mean stress. The inclusions may lie anywhere in the repeating cell, without overlap, and $\chi$ now marks all of them. Its cell average is $\langle\chi\rangle=z$.

Write $u_i=\bar e_{ij}x_j+\phi_{,i}$, with $\bar e_{ij}$ constant and symmetric and $\phi$ periodic. Equilibrium is satisfied by

$$\nabla^2\phi=A(\chi-z).$$

Subtracting $z$ makes the cell average of the right-hand side zero, as a periodic $\phi$ requires. Averages of $\phi_{,ij}$ vanish, so zero mean stress means

$$\lambda\bar e_{kk}\delta_{ij}+2\mu\bar e_{ij}=B\varepsilon z\,\delta_{ij},\qquad\text{hence}\qquad \bar e_{ij}=z\varepsilon\,\delta_{ij}.$$

The dilatation is thus $\theta=A(\chi-z)+3z\varepsilon$, and

$$\sigma_{kk}=B(\theta-3\varepsilon\chi)=B(A-3\varepsilon)(\chi-z)=-\frac{2Y\varepsilon}{1-\nu}(\chi-z).$$

**Student:** Does the term $\langle\sigma_{ij}e_{ij}\rangle$ still drop out, and is this solution unique?

**Lecturer:** Yes to both. We have $\langle\sigma_{ij}e_{ij}\rangle=\langle\sigma_{ij}\rangle\bar e_{ij}+\langle\sigma_{ij}\phi_{,ij}\rangle$. The first term vanishes because the mean stress is zero. The second vanishes on integration by parts, because $\sigma_{ij,j}=0$ and opposite cell faces cancel. The difference of two solutions of this class has no misfit, so the same argument gives it zero elastic energy. With $B>0$ and $\mu>0$, its strain is then zero.

Using $\chi^2=\chi$, the energy per volume is

$$\boxed{\frac{U}{V_{\rm cell}}=-\frac{\varepsilon}{2}\langle\chi\sigma_{kk}\rangle=\frac{Y\varepsilon^2}{1-\nu}\,\langle\chi(\chi-z)\rangle=\frac{Y\varepsilon^2}{1-\nu}\,z(1-z).}$$

**Student:** Why insist on a repeating cell? A free body is a free body.

**Lecturer:** Take a long free bar whose left half, $x_1<0$, has the misfit $\varepsilon$, so $z=1/2$. Let $f$ equal $\varepsilon$ for $x_1<0$, fall linearly to zero over a fixed length $d$, and stay zero beyond. The trial displacement

$$u_1=\int_0^{x_1}f\,dx,\qquad u_2=f\,x_2,\qquad u_3=f\,x_3$$

is continuous. Its elastic strain vanishes outside the transition zone $0<x_1<d$. Within that zone the normal strains are $f$, and the shear strains $e_{12}$ and $e_{13}$ are $f'x_2/2$ and $f'x_3/2$. The trial energy is therefore finite and independent of the bar's length. By the minimum energy theorem, the true energy is no larger. Lengthening the bar at fixed cross-section drives the energy per volume to zero, although $z(1-z)=1/4$. The repeating arrangement is thus a real premise.

## Substitutional solutes in tungsten

**Student:** Now put solutes into tungsten.

**Lecturer:** We use a model tungsten crystal that is an isotropic continuum, with assumed $Y=$ 400 GPa and $\nu=$ 0.28. Each solute is an inclusion filling one lattice site, with an assumed site volume $V_{\rm s}=$ 0.016 nm$^3$ and an assumed linear misfit $\varepsilon=$ 0.03. It has the moduli of the host. The site fraction of solute then equals the volume fraction, and we choose $z=$ 0.1.

For one solute in an infinite crystal:

- The total dilatation inside is 0.0533, less than the stress-free dilatation of 0.0900.
- The energy is $U_{\rm s}=Y\varepsilon^2V_{\rm s}/(1-\nu)=$ 49.9 meV.

A second solute, even on an adjacent site, adds its own energy and no interaction energy.

For the free crystal with the periodic solute arrangement:

- The stored energy is 45.0 J/cm$^3$.
- Dividing by the number of solutes per volume, $z/V_{\rm s}$, gives $U_{\rm s}(1-z)=$ 44.9 meV per solute.

**Student:** So the energy per solute depends on how many there are, but not on where they sit in the cell.

**Lecturer:** Yes. The reduction of 4.99 meV per solute comes from the free expansion of the crystal, and rearranging the solutes within the cell leaves this model's elastic energy unchanged.